# Haydock Recursion for a Dangling Bond with a Two-Band Square-Root Terminator

## What fails without a terminator

Recursion on a network of orbitals turns the local density of states (LDOS) at one orbital into a continued fraction. Stopped after \(N\) levels, the fraction has \(N\) real poles, so the LDOS is a comb of delta functions even where the solid has continuous bands. Broadening hides the comb but also smears the physics. At a dangling bond there is a second fault: the cut end of the chain can place a false level in the gap, beside the true one.

A terminator replaces the missing levels by an infinite tail. It must turn the in-band poles into a continuum and remove the false gap level, yet leave the dangling-bond level as a sharp pole. With a gap present, this needs a square root with four band edges.

## Model

Take a diamond network with four orthonormal hybrids per atom, all at energy zero. Two hybrids on one atom are coupled by \(-v\), the two hybrids of a bond by \(-w\), and \(w>2v>0\). One bond \(h\)–\(h'\) is cut. Hybrid \(h\) dangles; \(h'\) is bonded by \(-w\) to a cap orbital \(c\) of energy \(v\). This is a one-electron model without relaxation. Energies are in hartree (Eh).

Let \(J\) replace each hybrid by the sum of the four hybrids on its atom, with \(Jc=0\). Let \(P\) swap bond partners, including \(h'\) and \(c\), with \(Ph=0\). Then

\[
H=-v(J-1)-wP,\qquad J^2=4J,\qquad P^2=1-|h\rangle\langle h| .
\]

The cap energy \(v\) was chosen so that this form holds on \(c\) too. The wanted quantities are

\[
G(z)=\langle h|(z-H)^{-1}|h\rangle,\qquad \rho(E)=-\tfrac1\pi\,\mathrm{Im}\,G(E+i0).
\]

## Recursion and its coefficients

Start from \(q_0=h\) and build orthonormal vectors by

\[
b_{n+1}q_{n+1}=(H-a_n)q_n-b_nq_{n-1},\qquad a_n=\langle q_n|H|q_n\rangle .
\]

In this basis \(H\) is a chain. Eliminating everything beyond the first site, then beyond the second, and so on gives

\[
G=\cfrac{1}{z-a_0-\cfrac{b_1^2}{z-a_1-\cfrac{b_2^2}{\ddots}}} .
\]

The algebra of \(J\) and \(P\) fixes most of the coefficients. Consider the vectors \(h,\;Jh,\;PJh,\;JPJh,\dots\) Acting with \(H\) on one of them gives the next one plus earlier ones, because \(J^2\) and \(P^2\) reduce to shorter products. Hence the \(q_n\) are these vectors made orthonormal in order.

A set ending with a vector that has \(J\) on its left is invariant under \(J\). Since \(J\) is symmetric, it therefore acts within the pairs \((q_{2k},q_{2k+1})\). Likewise \(P\) acts within \((q_{2k-1},q_{2k})\), and \(Pq_0=0\).

Each \(q_n\) lies on one sublattice, if \(c\) is counted with that of \(h\), whereas \(P\) changes sublattice. So \(P\) has zero diagonal, and \(P^2=1\) on its pairs makes its off-diagonal element \(\pm1\). In a \(J\) pair, \(J/4\) is a projector of rank one, with diagonal \(x_k,\,1-x_k\) and off-diagonal magnitude \(\sqrt{x_k(1-x_k)}\). Inserting both in \(H\), with signs of the \(q_n\) chosen so that \(b_n>0\), gives

\[
a_{2k}=-v(4x_k-1),\quad a_{2k+1}=-v(3-4x_k),
\]
\[
b_{2k+1}=4v\sqrt{x_k(1-x_k)},\quad b_{2k}=w,\quad x_0=\tfrac14 .
\]

One number per pair of levels carries everything that \(G\) needs to know about the network.

## Band edges and the limiting tail

Define \(U=J/2-1\). Then \(U^2=J^2/4-J+1=1\) and

\[
H+v=-2vU-wP .
\]

In the uncut crystal \(P^2=1\), so

\[
(H+v)^2=4v^2+w^2+2vw(UP+PU).
\]

Let \(s\) be a normalized Bloch sum of the symmetric atomic combinations. Then \(Us=s\), and \(\langle s|P|s\rangle=\alpha/4\), where \(\alpha\) is an eigenvalue of the nearest-neighbour matrix. In the plane of \(s\) and \(Ps\), \(UP+PU=\alpha/2\). On diamond \(\alpha\) runs continuously from \(-4\) to \(4\), so \((E+v)^2=4v^2+w^2+vw\alpha\) fills two bands with edges

\[
e_i=-v\pm(w\pm2v).
\]

Energy eigenstates with zero hybrid sum on every atom have \(U=-1\), \(P=\pm1\) and energies \(v\mp w\), which are two of these edges. In the cut network such a state has no amplitude on \(h\), because \(Ph=0\), so it adds no pole to \(G\). The cut and cap are local and leave the continuum unchanged.

Now suppose \(x_k\) tends to a constant \(x\). Put \(\zeta=z+v\), \(\delta=2v(1-2x)\) and \(\beta=4v\sqrt{x(1-x)}\). The periodic chain has site energies \(-v\pm\delta\) and couplings \(\beta,w\), so

\[
\zeta^2=\delta^2+\beta^2+w^2+2\beta w\cos\theta,
\qquad \delta^2+\beta^2=4v^2 .
\]

To match the crystal edges, \(2\beta w=4vw\). Thus \(\beta=2v\) and \(x=1/2\): all tail energies are \(-v\), with couplings alternating between \(2v\) and \(w\). Convergence of \(x_k\) is assumed here, not proved; the numbers below support it.

## The square-root terminator

Cut after an even number \(N\) of levels. The next coupling inside the tail is \(2v\), then \(w\), after which the tail repeats. Its end-site Green function \(t\) obeys

\[
t=\cfrac{1}{\zeta-\cfrac{4v^2}{\zeta-w^2t}}
=\frac{\zeta-w^2t}{\zeta^2-w^2\zeta t-4v^2}.
\]

Multiplying out,

\[
w^2\zeta t^2-(\zeta^2-4v^2+w^2)t+\zeta=0 .
\]

The discriminant factorizes as a difference of squares:

\[
(\zeta^2-4v^2+w^2)^2-4w^2\zeta^2
=[(\zeta-w)^2-4v^2][(\zeta+w)^2-4v^2]=\prod_{i=1}^4(z-e_i).
\]

Therefore

\[
t(z)=\frac{\zeta^2-4v^2+w^2-S}{2w^2\zeta},\qquad
S=\prod_{i=1}^4\sqrt{z-e_i},
\]

with principal roots for \(\mathrm{Im}\,z>0\). At large \(z\), \(S\simeq\zeta^2-4v^2-w^2\), so \(t\simeq1/\zeta\), as a Green function must; this selects the minus sign.

Approaching the real axis from above, each edge above \(E\) contributes a factor \(i\). Hence \(S=i|S|\) in the upper band, \(-|S|\) in the gap and \(-i|S|\) in the lower band. Since \(\zeta\) is negative in the lower band, \(\mathrm{Im}\,t<0\) in both bands.

Two limits are useful. For \(v\to0\), \(S\to\zeta^2-w^2\) and \(t\to1/\zeta\), an isolated site. For \(w\to2v\) the gap closes, \(S=\zeta\sqrt{\zeta-4v}\sqrt{\zeta+4v}\), and

\[
t=\frac{\zeta-\sqrt{\zeta-4v}\sqrt{\zeta+4v}}{2w^2},
\]

the one-band terminator.

## Which poles disappear, and which can remain

**Inside the bands.** If \(\mathrm{Im}\,t<0\), then \(E-a_{N-1}-b_N^2t\) has positive imaginary part and its inverse a negative one. Repeating this up the fraction gives \(\mathrm{Im}(1/G)>0\). So \(1/G\) cannot vanish, and \(G\) has no in-band pole.

**In the gap.** The terminated chain still has the form \(H+v=-2vU-wP\), provided \(N\) is even, so that no \(J\) pair is split. Let \(P'=P+|h\rangle\langle h|\), for which \(P'^2=1\). The squared operator then shows that \(H'=-v-2vU-wP'\) has no level in the gap. But \(H=H'+w|h\rangle\langle h|\), so a gap level must satisfy

\[
1=w\langle h|(E-H')^{-1}|h\rangle .
\]

The right side decreases steadily across the gap, so there is at most one solution. Outside the outer edges there is none, because \(\|H+v\|\le w+2v\).

**Plain truncation.** Setting \(t=0\) at even \(N\) also removes the \(P\) partner of \(q_{N-1}\). This second defect permits a second gap level. In the limiting chain it is an end state at \(-v\) on the odd levels, with \(w\psi_{2k-1}+2v\psi_{2k+1}=0\); it decays away from the cut by \(2v/w\) per pair.

**Moments.** A closed walk of \(2N\) steps from level 0 can touch level \(N\) but cannot use \(a_N\). The terminated fraction therefore preserves \(\langle h|H^m|h\rangle\) for \(m=0,\dots,2N\).

## Pseudocode

```
RECURSION(H, h, N)                  # N even
  q[0] = h
  for n = 0 ... N-1:
      r = H q[n]
      a[n] = <q[n], r>
      r = r - a[n] q[n] - b[n] q[n-1]   # last term absent at n=0
      orthogonalize r to q[0..n]
      b[n+1] = norm(r);  q[n+1] = r / b[n+1]

INVERSE_G(z)
  zeta = z + v
  S = product of sqrt(z - e[i]), i = 1..4
  t = (zeta^2 - 4v^2 + w^2 - S) / (2 w^2 zeta)
  s = b[N]^2 t
  for n = N-1 down to 1:
      s = b[n]^2 / (z - a[n] - s)
  return z - a[0] - s

LDOS in bands:  -Im(1 / INVERSE_G(E + i0)) / pi
gap level:      real zero E0 of INVERSE_G
its weight:     Z = 1 / (d INVERSE_G / dE at E0)
```

## Worked example

Take \(v=0.04\) and \(w=0.16\) Eh. The edges are \(-0.28,-0.12,0.04,0.20\) Eh, and the gap is \(0.16\) Eh, or 4.35 eV. Recursion on a periodic block of \(32^3\) primitive cells gives:

| \(k\) | 0 | 2 | 3 | 9 | 19 | 29 |
|---|---|---|---|---|---|---|
| \(x_k\) | 0.250 | 0.250 | 0.361 | 0.460 | 0.484 | 0.489 |

For instance, \(b_1=4(0.04)\sqrt{3/16}=0.0693\) Eh. The first change, at \(k=3\), comes from six-membered rings, whose two halves meet three bonds from the start. The approach to \(1/2\) is slow and not monotonic: over this range \(1/2-x_k\) is about \(0.3/k\) at odd \(k\) and about twice that at even \(k\), for example \(x_{10}=0.440\) and \(x_{20}=0.466\). The tail is therefore an approximation at finite \(N\).

**The gap level.** With the terminator at \(N=40\), a root search gives

\[
E_0=-1.47\times10^{-4}\ \mathrm{Eh}=-0.0040\ \mathrm{eV},\qquad Z=0.809 .
\]

The level lies 3.26 eV above the lower band. An independent calculation starts from the perfect-crystal Green matrix \(G_0\) on \((h,h')\), summed over a \(36^3\) mesh of Bloch states. Cutting the bond adds \(+w\) between \(h\) and \(h'\), and eliminating the cap adds \(w^2/(z-v)\) on \(h'\):

\[
G=\left[G_0^{-1}-\begin{pmatrix}0&w\\ w&w^2/(z-v)\end{pmatrix}\right]^{-1}_{hh}.
\]

It gives the same level and weight to the digits shown.

A network without rings explains these values. There \(x_k=1/4\) throughout, so \(a_{2k}=0\) and \(b_{2k+1}=\sqrt3v\). A state at \(E=0\) lives on even levels, with \(\psi_{2k+2}=-(\sqrt3v/w)\psi_{2k}\). Summing the geometric series gives \(Z=1-3v^2/w^2=13/16=0.8125\). Rings make later \(a_{2k}\) negative and pull the level down. To first order, level 6 contributes

\[
a_6|\psi_6|^2=(-0.01778)(3/16)^3(13/16)=-0.95\times10^{-4}\ \mathrm{Eh},
\]

about two thirds of the shift.

**The false level.** Truncation at \(N=20\) leaves 18 in-band poles and two gap poles. One is the true level. The other is at \(-0.0477\) Eh with weight \(1.1\times10^{-6}\). It lies below the limiting value \(-0.04\) Eh because the odd-level energies near the cut do so too: \(a_{19}=-0.0464\) and \(a_{17}=-0.0525\) Eh, and the mean of \(a_{19},a_{17},\dots\) with the end-state weights \(3/4,\,3/16,\dots\) is \(-0.0477\) Eh. Its weight is small, but a search that merely counts levels would report two defects.

**The continuum.** At a fixed broadening \(\eta=0.01\) Eh and \(N=20\), the LDOS in 1/Eh is:

| \(E\) (Eh) | truncated | with tail | crystal |
|---|---|---|---|
| −0.24 | 0.565 | 0.549 | 0.548 |
| −0.20 | 0.708 | 0.633 | 0.630 |
| −0.16 | 0.535 | 0.514 | 0.518 |
| 0.08 | 0.999 | 1.092 | 1.088 |
| 0.12 | 1.392 | 1.234 | 1.230 |
| 0.16 | 0.810 | 0.769 | 0.767 |

Over 105 energies from \(-0.30\) to \(0.22\) Eh, the largest deviation from the crystal result falls from 0.162 to 0.014 per Eh when the tail is added. At \(N=40\) the two values are 0.013 and 0.0006.

The truncated error is an echo from the cut end. From the dispersion, \(|dE/d\theta|\) is at most \(2v\) per pair of levels. The fastest round trip over \(N/2\) pairs therefore takes \(N/(2v)\) in atomic time units and is damped by \(e^{-\eta N/(2v)}\). Slower echoes are damped more, so the fastest sets the scale of the largest error. Its damping factor is \(e^{-2.5}\) at \(N=20\) and \(e^{-5}\) at \(N=40\), a ratio of 12; the computed errors have the ratio 12.5. The estimate gives the scale only: at \(\eta=0.005\) Eh it predicts a ratio of 3.5, while the errors have a ratio of about 4.5.

Reducing the broadening separates a pole from a continuum. At the strongest in-band pole for \(N=40\), \(E=0.1287\) Eh, going from \(\eta=10^{-3}\) to \(10^{-4}\) Eh raises the truncated LDOS from 5.2 to 50.9 per Eh. With the tail it stays near 1.4. At such small broadening this value is not yet converged in \(N\): with 72 levels it is about 1.5 to 1.6.

## Cost and stability

A block of \(L^3\) primitive cells has \(8L^3+1\) orbitals. Level \(n\) reaches about \(n/2\) bonds, and the shortest loop around the block has \(2L\) bonds, so take \(L>N/2\). Applying \(H\) costs \(O(L^3)\) per level, hence \(O(N^4)\) in total when \(L\propto N\). Full orthogonalization costs \(O(N^2L^3)\) and stores \(N\) vectors: about 126 MB for 60 levels at \(L=32\) in double precision. Each LDOS energy then costs \(O(N)\).

Three details matter in code:

- Multiply four separate square roots. One root of the product can cross its branch cut and change sign.
- Search for a zero of \(1/G\), not through \(G\), which is infinite at the level sought.
- Avoid evaluating at \(\zeta=0\) itself. There \(t\) has a pole, the end state of the detached tail. An infinite \(t\) merely removes level \(N-1\) from the fraction, so \(G\) is finite there unless \(-v\) is a pole of the remaining \(N-1\) levels; in the example it is not.

## Failure modes

**A one-band tail in a gapped solid.** Let a single band span \(-0.28\) to \(0.20\) Eh, with constant coupling \((w+2v)/2=0.12\) Eh. Its \(t\) is complex in the true gap. Near the level \(1/G\simeq(E-E_0+i\Gamma)/Z\), so the false half-width is \(\Gamma=Z\,\mathrm{Im}(1/G)\). For \(N=10\) it is \(4.4\times10^{-5}\) Eh. It could be misread as decay into a continuum that does not exist at that energy.

**An odd cut.** The formula for \(t\) assumes that \(2v\) comes first. An odd \(N\) needs the tail with the couplings exchanged, and it splits a \(J\) pair, so the bound on gap levels no longer follows.

**Other band structures.** A period-two tail requires \(e_1+e_4=e_2+e_3\) for ordered edges, that is, equal bandwidths. Unequal bands or several gaps need a different tail. Wrong edges can create false states or widths.

**Real interfaces.** The parameters are round numbers, not a fit to silicon. The model gap of 4.35 eV is far above silicon's, roughly 1.1 eV, so the level position is no forecast for a Si/SiO\(_2\) interface. A real dangling bond there can hold zero, one or two electrons, and its two charge-transition levels are separated by roughly half an electronvolt. The one-electron model omits the repulsion and relaxation behind that separation, which is about a hundred times the 0.004 eV shift found here. The terminator cures the truncation of a given Hamiltonian; it does not supply physics missing from it.
